# Alternating and direct spin pumping at a small cone angle: a program that tests the result

```python
"""Spin pumping by a precessing magnetization: alternating against direct part.

Result under test: for g_i = 0 and circular precession, half-angle theta about z,
(amplitude of one transverse component) / (constant z component) = cot(theta).
m: unit magnetization; g_r, g_i: real and imaginary mixing conductance per area;
pumped current j = (hbar/4 pi) (g_r m x dm/dt + g_i dm/dt).
Axes: z equilibrium direction in the film plane, x in plane, y film normal.
lam, tau, rho, d: spin diffusion length, spin relaxation time, resistivity and
thickness of the metal film. SI units inside; printed units are stated.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import expit

# Rough typical inputs: resistive tungsten on an insulating magnet
theta = np.radians(1.0)
freq = 10e9
g_r = 3e18
gi_over_gr = 0.1
lam, d, rho = 2e-9, 5e-9, 2e-6
diffusion = 1e-4
hall_angle = 0.3            # magnitude
mu0_M = 0.18
t_magnet = 20e-9
side = 10e-6
temperature = 300.0

omega = 2 * np.pi * freq
quantum = sc.hbar * omega
kT = sc.k * temperature
gamma = 2 * sc.physical_constants["Bohr magneton"][0] / sc.hbar
tau = lam**2 / diffusion


def direction(angle, phase):
    return np.array([np.sin(angle) * np.cos(phase),
                     np.sin(angle) * np.sin(phase), np.cos(angle)])


# Test of the pumping law: laboratory-frame reflection with energy exchange
def scattered_spin_current(angle, phase, r_up, r_down):
    """Spin current of one channel divided by the quantum hbar*omega."""
    sx = np.array([[0, 1], [1, 0]], complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1.0 + 0j, -1.0])
    raise_spin = (sx + 1j * sy) / 2
    r0, r1 = (r_up + r_down) / 2, (r_up - r_down) / 2
    R = {0: r0 * np.eye(2) + r1 * np.cos(angle) * sz,
         1: r1 * np.sin(angle) * raise_spin,
         -1: r1 * np.sin(angle) * raise_spin.T}
    energy = np.linspace(-40 * kT, 40 * kT, 8001)
    step = energy[1] - energy[0]
    flow = np.zeros((2, 2), complex)
    for n in R:
        for k in R:
            shift = (n + k) * quantum / 2
            excess = np.sum(expit(-(energy - shift) / kT)
                            - expit(-energy / kT)) * step
            flow += (R[n] @ R[k].conj().T * np.exp(-1j * (n - k) * phase)
                     * excess / (2 * np.pi * quantum))
    return np.array([np.trace(s @ flow).real / 2 for s in (sx, sy, sz)])


r_up, r_down = np.exp(0.4j), np.exp(2.1j)
mixing = 1 - r_up * np.conj(r_down)
for angle in (theta, 0.7, 1.3):
    for phase in (0.0, 0.9, 2.5):
        m = direction(angle, phase)
        m_dot = np.cross([0, 0, 1], m)
        law = (mixing.real * np.cross(m, m_dot) + mixing.imag * m_dot) / (4 * np.pi)
        found = scattered_spin_current(angle, phase, r_up, r_down)
        assert np.allclose(found, law, rtol=1e-6, atol=1e-8)


# Pumped current from an integrated equation of motion
def pumped_harmonics(angle, field, magnetization, imag_ratio=0.0):
    """Constant part and first-harmonic amplitudes, in units g_r*hbar*omega/4pi."""
    def rate(_, m):
        b = np.array([0, -magnetization * m[1], field]) * gamma / omega
        return -np.cross(m, b)
    times = np.arange(400) * 2 * np.pi / 400
    path = solve_ivp(rate, (0, 2 * np.pi), direction(angle, 0.0), method="DOP853",
                     t_eval=times, rtol=1e-11, atol=1e-13, max_step=0.1).y.T
    speed = np.array([rate(0, m) for m in path])
    current = np.cross(path, speed) + imag_ratio * speed
    amplitude = 2 * abs(np.mean(current * np.exp(1j * times)[:, None], axis=0))
    return current.mean(axis=0), amplitude


B_circular = omega / gamma
for angle in (theta, np.radians(20), np.radians(45), np.radians(70)):
    constant, amplitude = pumped_harmonics(angle, B_circular, 0.0)
    assert np.isclose(constant[2], np.sin(angle)**2, rtol=1e-5)
    assert np.allclose(amplitude[:2], np.sin(angle) * np.cos(angle), rtol=1e-5)
    assert np.isclose(amplitude[0] / constant[2], 1 / np.tan(angle), rtol=1e-5)
constant, amplitude = pumped_harmonics(theta, B_circular, 0.0)
ratio_numeric = amplitude[0] / constant[2]

con_i, amp_i = pumped_harmonics(theta, B_circular, 0.0, gi_over_gr)
ratio_gi = np.sqrt(np.cos(theta)**2 + gi_over_gr**2) / np.sin(theta)
assert np.isclose(amp_i[0] / con_i[2], ratio_gi, rtol=1e-5)

# Uncompensated shape anisotropy; small-angle formulas, errors of order theta^2
B_ellipse = -mu0_M / 2 + np.sqrt(mu0_M**2 / 4 + B_circular**2)
axis_ratio = np.sqrt(B_ellipse / (B_ellipse + mu0_M))
con_e, amp_e = pumped_harmonics(theta, B_ellipse, mu0_M)
ratio_ex, ratio_ey = amp_e[:2] / con_e[2]
assert np.isclose(con_e[2], axis_ratio * np.sin(theta)**2, rtol=2e-3)
assert np.isclose(ratio_ex, 1 / np.sin(theta), rtol=2e-3)
assert np.isclose(ratio_ey, 1 / (axis_ratio * np.sin(theta)), rtol=2e-3)


# Spin diffusion with backflow, steady in the frame rotating with m
def diffusive_current(q, omega_tau, cells=200):
    """Interface and thickness-averaged current, units g_r*hbar*omega/4pi."""
    h = d / lam / cells
    m = direction(theta, 0.0)
    source = np.cross(m, np.cross([0, 0, 1], m))
    transverse = np.eye(3) - np.outer(m, m)
    turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 0]])
    loss = np.eye(3) + omega_tau * turn
    size = 3 * (cells + 1)
    A, rhs = np.zeros((size, size)), np.zeros(size)
    for i in range(cells + 1):
        here = slice(3 * i, 3 * i + 3)
        width = h / 2 if i in (0, cells) else h
        A[here, here] += width * loss
        for j in (i - 1, i + 1):
            if 0 <= j <= cells:
                A[here, here] += np.eye(3) / h
                A[here, 3 * j:3 * j + 3] -= np.eye(3) / h
    A[:3, :3] += q * transverse
    rhs[:3] = q * source
    mu = np.linalg.solve(A, rhs).reshape(-1, 3)
    interface = source - transverse @ mu[0]
    average = (mu[0] - mu[-1]) / (d / lam) / q
    return interface, average


def current_ratio(j):
    return np.hypot(j[0], j[1]) / j[2]


q = g_r * 2 * sc.e**2 / sc.h * lam * rho
backflow = 1 / (1 + q / np.tanh(d / lam))
thickness_factor = lam / d * np.tanh(d / (2 * lam))
j_slow, mean_slow = diffusive_current(q, 0.0)
bare = np.array([-np.sin(theta) * np.cos(theta), 0, np.sin(theta)**2])
assert np.allclose(j_slow, backflow * bare, rtol=2e-4, atol=1e-10)
assert np.allclose(mean_slow, thickness_factor * j_slow, rtol=2e-4, atol=1e-10)
j_real, _ = diffusive_current(q, omega * tau)
j_long, _ = diffusive_current(q, 1.0)
ratio_real, ratio_long = current_ratio(j_real), current_ratio(j_long)

# Example values
scale = g_r * quantum / (4 * np.pi)
j_dc = scale * np.sin(theta)**2
j_ac = scale * np.sin(theta) * np.cos(theta)
to_charge = 2 * sc.e / sc.hbar
to_eV_nm2 = 1e-18 / sc.e
field_factor = hall_angle * rho * to_charge * backflow * thickness_factor
E_dc, E_ac = field_factor * j_dc, field_factor * j_ac
E_faraday = omega * mu0_M * np.sin(theta) * t_magnet
skin = np.sqrt(2 * rho / (sc.mu_0 * omega))
energy_scale = mu0_M / sc.mu_0 * side**2 * t_magnet * B_circular
thermal_tilt = np.degrees(np.sqrt(2 * kT / energy_scale))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Cone half-angle", np.degrees(theta), "degree")
show("Sine of cone angle", np.sin(theta), digits=6)
show("Cosine of cone angle", np.cos(theta), digits=6)
show("Ratio ac/dc, cotangent formula", 1 / np.tan(theta), digits=6)
show("Ratio ac/dc, integrated motion", ratio_numeric, digits=6)
show("Small-angle estimate 1/theta", 1 / theta, digits=6)
show("Ratio if 1 degree is the full opening", 1 / np.tan(theta / 2), digits=6)
show("Ratio of rms ac to dc", 1 / np.tan(theta) / np.sqrt(2))
show("Frequency", freq / 1e9, "GHz")
show("Precession quantum", quantum / sc.e, "eV")
show("Temperature", temperature, "K")
show("Thermal energy", kT / sc.e, "eV")
show("Mixing conductance g_r", g_r * 1e-18, "nm^-2")
show("Pumped dc spin current", j_dc * to_eV_nm2, "eV/nm2")
show("Pumped ac spin current amplitude", j_ac * to_eV_nm2, "eV/nm2")
show("Pumped dc, charge equivalent", j_dc * to_charge / 1e4, "A/cm2")
show("Pumped ac, charge equivalent", j_ac * to_charge / 1e4, "A/cm2")
show("Tungsten thickness", d * 1e9, "nm")
show("Spin diffusion length", lam * 1e9, "nm")
show("Tungsten resistivity", rho * 1e8, "microohm cm")
show("Spin Hall angle, magnitude", hall_angle)
show("Backflow parameter q", q)
show("Backflow reduction factor", backflow)
show("Thickness-average factor", thickness_factor)
show("Inverse spin Hall dc field", E_dc / 100, "V/cm")
show("Inverse spin Hall ac field amplitude", E_ac / 100, "V/cm")
show("Diffusion constant", diffusion * 1e4, "cm2/s")
show("Spin relaxation time", tau * 1e15, "fs")
show("omega*tau", omega * tau)
show("Ratio with backflow at this omega*tau", ratio_real, digits=6)
show("Interface ratio at omega*tau = 1, electron precession left out", ratio_long, digits=6)
show("g_i/g_r", gi_over_gr)
show("Ratio with g_i included", ratio_gi, digits=6)
show("Field for circular precession", B_circular, "T")
show("Magnetization mu0*M", mu0_M, "T")
show("Field for elliptical precession", B_ellipse, "T")
show("Ellipse axis ratio, normal/in-plane", axis_ratio)
show("Elliptical ratio, x polarization", ratio_ex, digits=6)
show("Elliptical ratio, y polarization", ratio_ey, digits=6)
show("Magnet thickness", t_magnet * 1e9, "nm")
show("Faraday field amplitude, upper size", E_faraday / 100, "V/cm")
show("Faraday upper size / spin Hall ac field, circular orbit only", E_faraday / E_ac)
show("Skin depth in tungsten", skin * 1e9, "nm")
show("Side of square magnet", side * 1e9, "nm", digits=6)
show("Thermal rms tilt of uniform mode", thermal_tilt, "degree")
print("PASS")
```

Running it gives:

```
Cone half-angle: 1 degree
Sine of cone angle: 0.0174524
Cosine of cone angle: 0.999848
Ratio ac/dc, cotangent formula: 57.29
Ratio ac/dc, integrated motion: 57.29
Small-angle estimate 1/theta: 57.2958
Ratio if 1 degree is the full opening: 114.589
Ratio of rms ac to dc: 40.51
Frequency: 10 GHz
Precession quantum: 4.136e-05 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Mixing conductance g_r: 3 nm^-2
Pumped dc spin current: 3.007e-09 eV/nm2
Pumped ac spin current amplitude: 1.723e-07 eV/nm2
Pumped dc, charge equivalent: 146.4 A/cm2
Pumped ac, charge equivalent: 8387 A/cm2
Tungsten thickness: 5 nm
Spin diffusion length: 2 nm
Tungsten resistivity: 200 microohm cm
Spin Hall angle, magnitude: 0.3
Backflow parameter q: 0.9298
Backflow reduction factor: 0.5148
Thickness-average factor: 0.3393
Inverse spin Hall dc field: 0.001534 V/cm
Inverse spin Hall ac field amplitude: 0.08791 V/cm
Diffusion constant: 1 cm2/s
Spin relaxation time: 40 fs
omega*tau: 0.002513
Ratio with backflow at this omega*tau: 57.29
Interface ratio at omega*tau = 1, electron precession left out: 58.1705
g_i/g_r: 0.1
Ratio with g_i included: 57.5758
Field for circular precession: 0.3572 T
Magnetization mu0*M: 0.18 T
Field for elliptical precession: 0.2784 T
Ellipse axis ratio, normal/in-plane: 0.7793
Elliptical ratio, x polarization: 57.2884
Elliptical ratio, y polarization: 73.5178
Magnet thickness: 20 nm
Faraday field amplitude, upper size: 0.03948 V/cm
Faraday upper size / spin Hall ac field, circular orbit only: 0.4491
Skin depth in tungsten: 7118 nm
Side of square magnet: 10000 nm
Thermal rms tilt of uniform mode: 0.0163 degree
PASS
```
